# Flip errors in an echoed CZ: limits and scaling

## Model

Two spins-1/2 with a common quantisation axis and isotropic exchange $J>0$ evolve unitarily under

$$H=E_1S_1^z+E_2S_2^z+J\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),\qquad D=E_1-E_2\ge0 .$$

On $(\uparrow\downarrow,\downarrow\uparrow)$, with Pauli matrices $\tau$, $H=(-J+J\tau_x+D\tau_z)/2$. A square segment of duration $t$ gives $e^{iJt/2\hbar}V$, where

$$V=\cos\theta-i\sin\theta\,\frac{J\tau_x+D\tau_z}{W},\qquad W=\sqrt{J^2+D^2},\qquad\theta=\frac{Wt}{2\hbar}.$$

Its flip probability is $p=b^2$, with $b=(J/W)\sin\theta$.

Sequence: segment, pulse, identical segment, identical pulse, without gaps. Each pulse instantaneously rotates both spins by $\pi$, about transverse axes enclosing an angle $\delta$ in the frame of $H$. Up to a global phase it acts as $R=\tau_x\cos\delta+\tau_y\sin\delta$.

## Echo

$M=RV$ has determinant $-1$ and trace $-2ib\cos\delta$. By Cayley–Hamilton,

$$M^2=1-2ib\cos\delta\;M .$$

Since $|M_{12}|^2=1-p$, the sequence flips antiparallel spins with probability

$$\boxed{P=4p(1-p)\cos^2\delta .}$$

For $\delta=0$ the amplitudes add: $P$ is twice the incoherent sum $2p(1-p)$.

The pulses swap $\uparrow\uparrow$ and $\downarrow\downarrow$, cancelling their Zeeman phases. In the Ising limit $b\to0$, $M^2=1$, so the gate is $\mathrm{diag}(1,e^{is},e^{is},1)$ with $s=Jt/\hbar$. At $s=\pi/2$ this is CZ times $\mathrm{diag}(1,i)$ on each spin.

## Dimensional analysis

$E_1+E_2$ has dropped out. From $J,D,t,\hbar$ two groups remain, $s$ and $r=D/J$:

$$\theta=\frac s2\sqrt{1+r^2},\qquad p=\frac{\sin^2\theta}{1+r^2}.$$

Take $\delta=0$ unless stated otherwise.

## Duration

- **Short**, $\theta\ll1$. Expanding the sine gives $P=s^2[1-(4+r^2)s^2/12+O(\theta^4)]$. The leading term is independent of $D$.
- **Long.** $p$ oscillates between 0 and $1/(1+r^2)$. For $r\le1$ it reaches $1/2$, so $P_{\max}=1$. For $r>1$, $P_{\max}=4r^2/(1+r^2)^2$.
- **Crossover.** The short-time law $p\simeq s^2/4$ meets the ceiling of $p$ at $\theta=1$, or $t_c=2\hbar/W$.

## Zeeman difference at CZ timing, $s=\pi/2$

- **Small $r$.** Here $p=\tfrac12-(4-\pi)r^2/8+O(r^4)$. With $P=1-(1-2p)^2$, this gives $P=1-(4-\pi)^2r^4/16+O(r^6)$. At $r=0$ the gate is SWAP.
- **Large $r$.** Here $\theta=\pi r/4+\pi/(8r)+O(r^{-3})$, so
$$P=\frac4{r^2}\sin^2\frac{\pi r}4+\frac{\pi}{2r^3}\sin\frac{\pi r}2+O(r^{-4}).$$
- **Crossover.** The envelope $P_{\max}$ starts to fall at $r=1$.
- **Zeros.** $\theta=m\pi$ gives $r_m=\sqrt{16m^2-1}$, $m=1,2,\dots$ Linearising $\theta$ there gives $P\simeq[\pi r_m/(32m^2)]^2(r-r_m)^2$.

## Axis angle

- **Near 0.** $P=4p(1-p)(1-\delta^2+\dots)$.
- **Near $\pi/2$.** With $\epsilon=\delta-\pi/2$, $P=4p(1-p)\epsilon^2(1-\epsilon^2/3+\dots)$. At $\epsilon=0$, $M^2=1$: the Ising gate is recovered for every $r$.
- **Crossover.** At $\delta=\pi/4$, $P$ equals the incoherent sum.

## Repetition

Put $\gamma=\arcsin\sqrt p$. For $\delta=0$, both diagonal entries of $M^2$ equal $1-2p=\cos2\gamma$, so $M^2$ rotates by $4\gamma$ about a transverse axis. After $N$ back-to-back gates,

$$P_N=\sin^2(2N\gamma)=(2N\gamma)^2\left[1-\tfrac13(2N\gamma)^2+\dots\right].$$

For small $\gamma$, quadratic growth crosses over to oscillation, with a first maximum near $N_*=\pi/(4\gamma)$.

## Numbers

Take a model germanium hole pair with isotropic exchange, $J/h=20$ MHz and $D/h=150$ MHz. Then $r=7.50$ and $W/h=151.3$ MHz. At CZ timing and $\delta=0$:

| Quantity | Value |
|---|---|
| Segment duration $t=h/(4J)$ | 12.5 ns |
| Crossover $t_c$ | 2.10 ns |
| $p$ | 0.00195 |
| $P$ | 0.00778 |
| Large-$r$ form, first term | 0.0104 |
| Large-$r$ form, both terms | 0.00778 |
| Envelope $P_{\max}$ | 0.0686 |
| $N_*$ | 17.8 |

The pair lies beyond both crossovers: $t>t_c$ and $r>1$. The nearest zero is $r_2=7.94$. At fixed $D$, reaching it takes $J/h=18.9$ MHz and $t=13.2$ ns.